# Parallel and Series Permittivity of Air-Gap Dielectrics: Their Difference

## 1. The situation

Two neighbouring metal lines on a chip are separated by a narrow gap filled with dielectric. Replacing part of the dielectric by air lowers the capacitance between the lines. The same volume of air can be placed in different ways. It can form a slot that reaches from one line to the other, with dielectric above and below it. It can also form a vertical void in the middle of the gap, with a dielectric liner on each line. In the first layout the layers run along the electric field; in the second the field crosses them.

The two layouts have different capacitances although they contain the same amount of air. This appendix derives the difference and applies it to lines in SiO2.

## 2. Definitions and result

Two plane electrodes of area $A$ stand a distance $S$ apart and carry a voltage $V$. The space between them holds flat layers of air, with relative permittivity 1, and of a dielectric with relative permittivity $k>0$. Air fills the volume fraction $f$, with $0\le f\le 1$. The materials are linear, isotropic and lossless, the interfaces carry no free charge, and the field is static. Edge fields are left out until Section 8.

The effective relative permittivity $\varepsilon$ is defined by the capacitance:

$$C=\frac{\varepsilon_0\,\varepsilon A}{S}. \tag{1}$$

Here $\varepsilon_0$ is the vacuum permittivity. Write $\varepsilon_{\rm par}$ for layers along the field and $\varepsilon_{\rm ser}$ for layers crossed by it. The result is

$$\boxed{\varepsilon_{\rm par}-\varepsilon_{\rm ser}=\frac{f(1-f)(k-1)^2}{fk+1-f}} \tag{2}$$

Within the stated assumptions this is an identity, with no expansion in $f$ or in $k-1$. The difference is positive for $0<f<1$ and $k\ne1$. It is zero if one material is absent or if the dielectric has the permittivity of air.

## 3. The two permittivities

**Layers along the field.** The component of the electric field tangential to an interface is continuous. A uniform field $E=V/S$ in both materials satisfies this condition and gives the right voltage. The displacement is $\varepsilon_0E$ in air and $\varepsilon_0kE$ in the dielectric. Air covers the area $fA$ of each electrode and the dielectric covers $(1-f)A$, so the electrode charge is

$$Q=\varepsilon_0E\,fA+\varepsilon_0kE\,(1-f)A
=\frac{\varepsilon_0A}{S}\,[f+(1-f)k]\,V.$$

Comparison of $C=Q/V$ with (1) gives

$$\varepsilon_{\rm par}=f+(1-f)k. \tag{3}$$

**Layers crossed by the field.** With no free charge at the interfaces, the normal displacement $D$ is the same in every layer. The fields are therefore

$$E_{\rm air}=\frac{D}{\varepsilon_0},\qquad E_{\rm d}=\frac{D}{\varepsilon_0k}. \tag{4}$$

The total air thickness is $fS$ and the total dielectric thickness is $(1-f)S$. The voltages across the layers add:

$$V=E_{\rm air}fS+E_{\rm d}(1-f)S
=\frac{DS}{\varepsilon_0}\left[f+\frac{1-f}{k}\right].$$

The electrode charge is $Q=DA$. Dividing by $V$ and comparing with (1) gives

$$\varepsilon_{\rm ser}=\frac{1}{f+(1-f)/k}=\frac{k}{fk+1-f}. \tag{5}$$

The last step multiplies numerator and denominator by $k$. In both cases only total areas or total thicknesses enter, so the number and order of the layers do not matter.

## 4. The difference

Put (3) and (5) over the common denominator:

$$\varepsilon_{\rm par}-\varepsilon_{\rm ser}
=\frac{[f+(1-f)k][fk+1-f]-k}{fk+1-f}.$$

The product in the numerator has four terms:

$$[f+(1-f)k][fk+1-f]
=f^2k+f(1-f)+f(1-f)k^2+(1-f)^2k.$$

Subtract $k$ and collect the terms linear in $k$:

$$N=f(1-f)(1+k^2)+k\,[f^2+(1-f)^2-1].$$

Since $(1-f)^2=1-2f+f^2$, the square bracket is $2f^2-2f=-2f(1-f)$. Hence

$$N=f(1-f)(1+k^2-2k)=f(1-f)(k-1)^2,$$

which proves (2). The denominator is positive because $k>0$ and $0\le f\le1$. The sign and the cases of equality then follow from the factors of $N$.

Dividing (2) by (5) cancels the denominator and gives the ratio of the two capacitances:

$$\frac{\varepsilon_{\rm par}}{\varepsilon_{\rm ser}}
=1+\frac{f(1-f)(k-1)^2}{k}. \tag{6}$$

A numerical solution of the field equation, using the local permittivity alone, was compared with these laws. It used 20 equal layers in shuffled order and the pairs $(f,k)=(0.2,2.5)$, $(0.5,3.9)$, $(0.7,12)$, $(0.4,1)$, $(0,3.9)$ and $(1,3.9)$. The largest absolute deviation in (2), (3) and (5) was below $10^{-13}$.

## 5. What the difference measures

Let angle brackets denote an average over the volume between the electrodes, and let $\epsilon$ be the local relative permittivity, equal to 1 or $k$. Its mean is $\varepsilon_{\rm par}$. Its deviations from the mean are

$$1-\varepsilon_{\rm par}=-(1-f)(k-1),\qquad k-\varepsilon_{\rm par}=f(k-1).$$

The variance is therefore

$$f(1-f)^2(k-1)^2+(1-f)f^2(k-1)^2=f(1-f)(k-1)^2,$$

because the remaining factor is $(1-f)+f=1$. This is the numerator of (2). The denominator is $k\langle1/\epsilon\rangle$.

The field gives a second reading. In the series layout let $e$ be the local field and $E=V/S$ its average. The displacement is uniform, so $\epsilon e=\varepsilon_{\rm ser}E$ everywhere. It follows that $\langle\epsilon e\rangle=\varepsilon_{\rm ser}E$ and $\langle\epsilon e^2\rangle=\varepsilon_{\rm ser}E\langle e\rangle=\varepsilon_{\rm ser}E^2$. Expanding the square then gives

$$\langle\epsilon(e-E)^2\rangle
=\varepsilon_{\rm ser}E^2-2\varepsilon_{\rm ser}E^2+\varepsilon_{\rm par}E^2
=(\varepsilon_{\rm par}-\varepsilon_{\rm ser})E^2. \tag{7}$$

The left side cannot be negative. The excess permittivity thus measures how unevenly the field divides between the layers in the series layout. In the parallel layout the field is uniform.

## 6. Limits and the largest difference

**Little air.** For $f|k-1|\ll1$, expansion of (5) to first order in $f$ gives

$$\varepsilon_{\rm par}=k-f(k-1),\qquad
\varepsilon_{\rm ser}\approx k-fk(k-1).$$

To this order, a thin air layer crossed by the field changes the permittivity $k$ times as much as the same volume of air placed along the field.

**Little dielectric.** Let $g=1-f$ be small, with $g|k-1|/k\ll1$. Then

$$\varepsilon_{\rm par}=1+g(k-1),\qquad
\varepsilon_{\rm ser}\approx1+\frac{g(k-1)}{k}.$$

For $k>1$, a small remaining volume of dielectric raises the capacitance $k$ times less as a liner than as a bridge between the electrodes.

**High permittivity.** For fixed $0<f<1$ and $k\to\infty$, $\varepsilon_{\rm par}$ grows as $(1-f)k$, while $\varepsilon_{\rm ser}$ tends to $1/f$. In the series case nearly all the voltage then falls across the air.

**Largest difference at fixed $k>1$.** Write $a=k-1$, so that the denominator of (2) is $1+af$. The derivative of $f(1-f)/(1+af)$ has the numerator

$$(1-2f)(1+af)-af(1-f)=1-2f-af^2.$$

Setting it to zero and taking the positive root gives

$$f_*=\frac{-1+\sqrt{1+a}}{a}=\frac{\sqrt k-1}{k-1}=\frac{1}{1+\sqrt k}. \tag{8}$$

The difference vanishes at $f=0$ and $f=1$ and is positive between them, so this single stationary point is the maximum. There $1+af_*=\sqrt k$ and $f_*(1-f_*)=\sqrt k/(1+\sqrt k)^2$. Therefore

$$(\varepsilon_{\rm par}-\varepsilon_{\rm ser})_{\max}
=\frac{(k-1)^2}{(1+\sqrt k)^2}=(\sqrt k-1)^2. \tag{9}$$

The ratio (6) peaks elsewhere, at $f=1/2$, because $f$ enters it through $f(1-f)$ alone. An implementer should therefore decide whether the absolute or the relative difference matters.

## 7. Example: lines in SiO2

Take $k=3.9$, a spacing $S=40$ nm, a line width of 40 nm and a line height $H=80$ nm, with 1 V between neighbours. These are rough typical values. Air fills half of the gap, $f=0.5$.

In the parallel layout, an air slot 40 nm high reaches from line to line between two oxide layers, each 20 nm high. In the series layout, a void 20 nm wide extends over the full line height between two 10 nm oxide liners.

Equations (3) and (5) give

$$\varepsilon_{\rm par}=0.5+0.5\times3.9=2.450,$$

$$\varepsilon_{\rm ser}=\frac{3.9}{0.5\times3.9+0.5}=\frac{3.9}{2.450}=1.592.$$

The denominator equals $\varepsilon_{\rm par}$ here because $f=1-f$. The difference from (2) is

$$\frac{0.25\times(2.9)^2}{2.450}=\frac{2.1025}{2.450}=0.858,$$

in agreement with direct subtraction. The ratio is 1.539. For this $k$ the largest difference is 0.950, at $f_*=0.336$.

For lines of height $H$, the area per unit length is $H$. The ideal capacitance per length is $\varepsilon_0\varepsilon H/S$, with $\varepsilon_0=8.854$ aF/µm and $H/S=2$.

| Filling | Ideal capacitance (aF/µm) | Saving relative to solid oxide |
|---|---:|---:|
| Solid oxide | 69.1 | – |
| Parallel | 43.4 | 37.2 % |
| Series | 28.2 | 59.2 % |

The parallel layout exceeds the series layout by 15.2 aF/µm.

The average field is $1\ \text{V}/40\ \text{nm}=0.250$ MV/cm, and this is the field in both materials of the parallel layout. In the series layout, $E_{\rm air}=\varepsilon_{\rm ser}V/S=0.398$ MV/cm and $E_{\rm d}=E_{\rm air}/3.9=0.102$ MV/cm. The 20 nm of air carries 0.796 V of the applied 1 V. The lower capacitance thus comes with a stronger field in the air and a weaker one in the oxide.

These fields also illustrate (7). Relative to the average, they are 1.592 in air and 0.408 in oxide, so both deviate by 0.592. With one more digit in the deviation, the weighted square is $(0.5\times1+0.5\times3.9)\times0.5918^2\approx0.858$, the same excess as before.

## 8. Edge fields

Equation (1) counts only the field that runs straight between the facing sidewalls. Real lines also couple through the dielectric above and below the gap. To size this effect, the two-dimensional field was solved for a row of such lines at alternating potentials of 1 V and 0 V, embedded in oxide. Every gap in the row has the same filling. The capacitance is given per gap: it is half the charge per unit length on a line at 1 V, divided by 1 V. Most of it is the coupling between two neighbouring lines, but several percent comes from more distant lines at 0 V.

| Filling | Capacitance with edge field (aF/µm) | Saving relative to solid oxide |
|---|---:|---:|
| Solid oxide | 105.4 | – |
| Parallel | 79.7 | 24.4 % |
| Series | 67.4 | 36.0 % |

Refining the mesh from 2 nm to 1 nm changed these capacitances by at most 0.15 %. The tabulated capacitances are still about 0.1 aF/µm too high: on finer meshes graded toward the corners they converge to 105.3, 79.6 and 67.3 aF/µm. The savings and the difference between the layouts keep the digits shown. Increasing the oxide margin above and below the lines from 120 nm to 160 nm changed the series value by 0.008 %.

The edge field is not a small correction at this aspect ratio: it raises the series capacitance from 28.2 to 67.4 aF/µm. The order of the layouts is unchanged, but their difference falls from 15.2 to 12.3 aF/µm, about 19 % below the ideal value.

The edge field adds about 36 aF/µm to the solid and parallel cases and about 39 aF/µm to the series case. The edge contribution thus depends on the filling and is not one fixed constant. Equation (2) therefore describes ideal flat layers without edge fields; the capacitance of real lines needs a field solution.

## 9. Other neglected effects

**Water on the void walls.** Suppose that a water film of thickness $t=0.5$ nm replaces air on each of the two void walls bordering the oxide. Its permittivity is set to the rough bulk value $k_w=80$. The response of so thin a film can differ strongly from this value and can depend on the direction of the field. In the parallel layout the films lie along the field and occupy the fraction $2t/H$ of the electrode area. Replacing air by water there gives

$$\Delta\varepsilon_{\rm par}=\frac{2t}{H}(k_w-1)=\frac{1}{80}\times79=0.99.$$

The permittivity rises from 2.45 to 3.44, or by 40 %. In the series layout the field crosses the films, and the inverse permittivity changes by

$$\Delta\!\left(\frac1{\varepsilon_{\rm ser}}\right)
=-\frac{2t}{S}\left(1-\frac1{k_w}\right).$$

The permittivity rises from 1.592 to 1.657, or by 4.1 %. For flat layers and $k_w=80$, the parallel slot is thus far more sensitive to moisture. This order depends on the film: with $k_w=3$ the same two formulas give a rise of 1.0 % for the parallel layout and 2.7 % for the series layout. Both percentages refer to the flat-layer model and do not carry over to the full capacitance of real lines, where the films can also change the edge field. In particular, a series void closed by oxide above and below has two more walls. Films on them lie roughly along the field. If their permittivity is as high as 80, they can raise the series capacitance much more than the films counted here; with $k_w=3$ this does not happen. Conduction through the water and films on exposed metal are not included either.

**Permittivity of air.** Using 1.0006 instead of 1 raises the parallel value by 0.012 % and the series value by 0.048 %. Both shifts are negligible here.

**Breakdown.** In the flat-layer model the largest oxide field, 0.250 MV/cm, is 2.5 % of a rough breakdown field of 10 MV/cm. The stronger local field at the corners of real lines is not included. In the air, an electron that starts with negligible kinetic energy gains at most about 1 eV from the applied voltage. This is well below the roughly 12 eV needed to ionize an oxygen molecule, and nitrogen needs more, so an ionization avalanche cannot start in this way. The estimate does not cover leakage along surfaces or through defects.

**Tunnelling.** In the parallel layout an electron can cross 40 nm of one material. For a barrier $\phi$ that falls linearly by $qV$, with $q$ the elementary charge and $m$ the tunnelling mass, the semiclassical transmission is of order $e^{-G}$, where

$$G=\frac{2}{\hbar}\int_0^S\!\sqrt{2m\left(\phi-\frac{qVx}{S}\right)}\,dx
=\frac{4\sqrt{2m}\,S}{3\hbar qV}\left[\phi^{3/2}-(\phi-qV)^{3/2}\right].$$

The integral follows from the substitution $u=\phi-qVx/S$ and requires $\phi>qV$. Rough barriers of 4.5 eV for air and 3.0 eV for oxide, with the free electron mass in air and 0.4 of it in oxide, give $G\approx820$ and $G\approx410$. Direct tunnelling across the full gap is negligible for these parameters.

## 10. Use in real structures

The example is a simplified form of an air-gap interconnect. If the SiO2 is replaced by a dielectric with a permittivity between 1 and 3.9, the contrast with air is smaller. For $k>1$ and fixed $0<f<1$, the difference (2) increases with $k$: with $a=k-1$, the derivative of $a^2/(1+fa)$ is $a(2+fa)/(1+fa)^2>0$. A lower-permittivity dielectric therefore makes the choice of layout matter less.

A void with liners on its sides and curved or tapered ends resembles the series layout but does not satisfy its assumption of flat layers covering the whole electrode. In the example, the edge field of lines embedded in oxide raises the series capacitance to about 2.4 times its ideal value. This factor assumes that no other metal is nearby. Metal levels above and below the row take up part of the edge field. With grounded planes 80 nm or 40 nm above and below the lines, the line-to-line part of the series capacitance is about 1.8 or 1.4 times the ideal value and a capacitance to the planes is added, while the difference between the two layouts stays near 12 aF/µm. The effect of curved ends was not computed.

For fixed $f$, $k$, spacing and electrode area, and with edge fields neglected, placing the air across the field gives the lower capacitance. The comparison says nothing about which layout permits the larger air fraction, the stronger mechanical support or the easier manufacture. The numerical output below lists the main computed values.

## Calculated quantities

```
largest error, field solution vs laws: 7.9e-14
input k of SiO2 (rough): 3.9
input air fraction f: 0.5
input spacing, width, height: 40.0, 40.0, 80.0 nm
input voltage: 1.0 V
eps_par: 2.4500
eps_ser: 1.5918
variance f(1-f)(k-1)^2: 2.1025
denominator fk+1-f: 2.4500
excess from formula: 0.8582
ratio eps_par/eps_ser: 1.5391
air fraction of largest excess: 0.3362
largest excess: 0.9503
eps0: 8.8542 aF/um
ideal C, solid oxide: 69.06 aF/um
ideal C, parallel: 43.39 aF/um
ideal C, series: 28.19 aF/um
ideal C, excess: 15.20 aF/um
ideal saving vs solid, parallel: 37.2 %
ideal saving vs solid, series: 59.2 %
field in both layers, parallel: 0.2500 MV/cm
field in air, series: 0.3980 MV/cm
field in oxide, series: 0.1020 MV/cm
voltage across air, series: 0.7959 V
C with edge field, solid: 105.4 aF/um
C with edge field, parallel: 79.7 aF/um
C with edge field, series: 67.4 aF/um
C with edge field, excess: 12.3 aF/um
saving with edge field, parallel: 24.4 %
saving with edge field, series: 36.0 %
largest change, 2 nm to 1 nm mesh: 0.15 %
change, margin 120 to 160 nm: 0.008 %
water film per wall, permittivity: 0.5 nm, 80
eps_par with water: 3.4375 (40.3 %)
eps_ser with water: 1.6570 (4.1 %)
permittivity of real air (rough): 1.0006
real-air shift, parallel: 0.0122 %
real-air shift, series: 0.0477 %
oxide breakdown field (rough): 10 MV/cm
largest oxide field/breakdown: 2.50 %
gas ionization voltage (rough): 12 V
barriers air, oxide (rough): 4.5, 3.0 eV
oxide tunnelling mass (rough): 0.4 electron masses
tunnelling exponent, air: 819
tunnelling exponent, oxide: 409
```
